\section*{The Fermi energy of equal H+ and H- abundance in silicon}

\section{The error made by using the mean level}

Suppose the Fermi energy of a silicon crystal lies midway between the donor and acceptor levels of interstitial hydrogen, and one concludes from the energies alone that H$^+$ and H$^-$ are equally abundant. The conclusion leaves out the number of places each ion can occupy. H$^+$ has two sites for every site of H$^-$, so with all vibrations frozen it is twice as abundant there. If neutral atoms are few, one third of the hydrogen then appears as net positive charge in a crystal where none was expected. Another error is to correct the balance with the spin factor 2 of neutral hydrogen, which does not belong in it.

The Fermi energy of equal abundance is
\begin{equation}
E^*=\frac{\varepsilon(+/0)+\varepsilon(0/-)}{2}
+\frac{kT}{2}\ln\frac{N_B s_+z_+}{N_T s_-z_-},
\label{main}
\end{equation}
with $N_B/N_T=2$ and $s_+=s_-=1$. It holds for isolated hydrogen in thermal equilibrium and at high dilution. With frozen vibrations, $z_+=z_-=1$ and the shift from the mean level is $+\tfrac12kT\ln2$, towards the conduction band.

\section{States, sites and conventions}

Energies are in eV and the conduction-band edge is the zero. $E_q$ is the energy of the crystal with one hydrogen in charge state $q=+1,0,-1$, in its lowest vibrational state. The two levels are
\begin{equation}
\varepsilon(+/0)=E_0-E_+,\qquad \varepsilon(0/-)=E_--E_0 ,
\label{levels}
\end{equation}
and their sum is $E_--E_+$. I write $\bar\varepsilon$ for their mean and $U=\varepsilon(0/-)-\varepsilon(+/0)$ for their separation. Since $E_q$ contains the zero-point energy, the vibrational sum counts thermal excitation alone:
\begin{equation}
z_q=\sum_v e^{-(E_{q,v}-E_{q,0})/kT}\ge 1 .
\end{equation}

\textbf{Sites.} H$^+$ and H$^0$ sit at the bond centre, H$^-$ at the tetrahedral interstitial site. Each silicon atom has four bonds and shares each with one neighbour, which gives $4/2=2$ bond centres per atom. The cubic cell of edge $a$ contains two face-centred sets of four atoms, starting at $(0,0,0)$ and $(\tfrac14,\tfrac14,\tfrac14)a$. The two empty sets starting at $(\tfrac12,\tfrac12,\tfrac12)a$ and $(\tfrac34,\tfrac34,\tfrac34)a$ are the tetrahedral sites. They number eight for eight atoms, or one per atom. A search over distances in the cell confirms 16 bond centres and 8 tetrahedral sites.

\textbf{Spins.} Consider the hydrogen-related orbital that changes its occupation. In H$^+$ it is empty (one state), in H$^0$ it holds one electron with spin up or down (two states), and in H$^-$ it holds a pair (one state). Thus $s_+=1$, $s_0=2$, $s_-=1$. The proton spin contributes a factor 2 to all three charge states and cancels in every ratio.

\section{First derivation: minimizing the free energy of many hydrogens}

Let a crystal with $N_B$ bond centres and $N_T$ tetrahedral sites contain $M$ hydrogens, of which $n_+$, $n_0$ and $n_-$ are in the three charge states. No site holds more than one hydrogen, and hydrogens do not otherwise interact. The number of arrangements, spins included, is
\begin{equation}
W=\frac{N_B!\,s_+^{n_+}s_0^{n_0}}{n_+!\,n_0!\,(N_B-n_+-n_0)!}\;
\frac{N_T!\,s_-^{n_-}}{n_-!\,(N_T-n_-)!}.
\end{equation}
Forming charge state $q$ from the neutral atom sends $q$ electrons to a reservoir at energy $E_F$, at a cost $qE_F$. At fixed $T$ and $E_F$ the quantity to be minimized is therefore
\begin{equation}
\Phi=\sum_q n_q\,(E_q+qE_F-kT\ln z_q)-kT\ln W,
\end{equation}
subject to $n_++n_0+n_-=M$. A multiplier $\mu$ enforces this condition: the derivatives of $\Phi-\mu\sum_qn_q$ must vanish.

For large numbers Stirling's formula gives $d\ln n!/dn=\ln n$. Two factorials in $W$ depend on $n_+$, namely $n_+!$ and $(N_B-n_+-n_0)!$, and the second decreases as $n_+$ grows. Hence
\begin{equation}
\frac{\partial\ln W}{\partial n_+}=\ln s_+-\ln n_++\ln(N_B-n_+-n_0).
\end{equation}
The stationary condition for $n_+$ is
\begin{equation}
E_++E_F-kT\ln z_+-\mu-kT\ln\frac{s_+(N_B-n_+-n_0)}{n_+}=0 .
\end{equation}
Solving for the occupation, and repeating the step for $n_-$, one finds
\begin{align}
\frac{n_+}{N_B-n_+-n_0}&=s_+z_+\,e^{-(E_++E_F-\mu)/kT},\label{nplus}\\
\frac{n_-}{N_T-n_-}&=s_-z_-\,e^{-(E_--E_F-\mu)/kT}.\label{nminus}
\end{align}
This stationary point is a minimum, because $-\ln W$ is, in Stirling's approximation, a sum of terms $x\ln x$ with $x$ linear in the populations, plus linear terms, and $x\ln x$ is convex.

Now divide \eqref{nminus} by \eqref{nplus}. The multiplier cancels, and the exponent becomes $[E_+-E_-+2E_F]/kT=2(E_F-\bar\varepsilon)/kT$. Setting $n_+=n_-$ leaves
\begin{equation}
\frac{N_B-n_+-n_0}{N_T-n_-}=\frac{s_-z_-}{s_+z_+}\,e^{2(E_F-\bar\varepsilon)/kT}.
\end{equation}
Taking the logarithm and multiplying by $kT/2$ gives
\begin{equation}
E_F=\bar\varepsilon+\frac{kT}{2}\ln
\frac{(N_B-n_+-n_0)\,s_+z_+}{(N_T-n_-)\,s_-z_-}.
\label{blocking}
\end{equation}
At high dilution the free sites are nearly all sites, and \eqref{blocking} becomes \eqref{main}. The factor $\tfrac12$ in front of $kT$ arises because H$^+$ and H$^-$ differ by two electrons: moving $E_F$ by $\delta$ changes the logarithm of their ratio by $2\delta/kT$.

The blocking term was tested by counting the arrangements of 400 hydrogens among 4000 silicon atoms at $U=-4kT$, without Stirling's formula. The value of $2(E_F-\bar\varepsilon)/kT$ at equal mean populations agreed with \eqref{blocking} within 0.001, and differed from $\ln2$ by more than 0.005. With 4 hydrogens it agreed with $\ln2$ within 0.002, whether the neutral multiplicity was set to 1, 2 or 8.

\section{Second derivation: one hydrogen exchanging electrons}

Follow a single hydrogen instead. It and the crystal's electrons form a closed system. When the hydrogen is in a state of energy $E$ with $n$ electrons in its orbital, the reservoir has lost energy $E$ and $n$ electrons. Since $\partial S/\partial\mathcal E=1/T$ and $\partial S/\partial N=-E_F/T$, the reservoir entropy changes by $-E/T+nE_F/T$. The probability of that one microstate is therefore proportional to $\exp[-(E-nE_F)/kT]$.

The charge states have $n=0,1,2$. Summing over sites, spins and vibrations gives their total weights,
\begin{align}
w_+&=N_B\,z_+\,e^{-E_+/kT},\\
w_0&=2N_B\,z_0\,e^{-(E_0-E_F)/kT},\\
w_-&=N_T\,z_-\,e^{-(E_--2E_F)/kT}.
\end{align}
Add one electron at a time. With the levels \eqref{levels}, the two successive ratios are
\begin{align}
\frac{w_0}{w_+}&=\frac{2z_0}{z_+}\,e^{[E_F-\varepsilon(+/0)]/kT},\label{first}\\
\frac{w_-}{w_0}&=\frac{N_Tz_-}{2N_Bz_0}\,e^{[E_F-\varepsilon(0/-)]/kT}.\label{second}
\end{align}
The spin factor 2 stands in the numerator of \eqref{first} and in the denominator of \eqref{second}. The first electron gains a choice of spin and the second removes it. In the product, both this factor and $z_0$ cancel:
\begin{equation}
\frac{w_-}{w_+}=\frac{N_Tz_-}{N_Bz_+}\,e^{2(E_F-\bar\varepsilon)/kT}
=e^{2(E_F-E^*)/kT}.
\label{ratio}
\end{equation}
The last form defines $E^*$ as the energy where the ratio is one, and its logarithm is \eqref{main} with $s_\pm=1$.

The same cancellation is visible in the one-electron crossings. Setting \eqref{first} and \eqref{second} to one, with frozen vibrations and $N_B/N_T=2$, gives
\begin{align}
E_{+0}&=\varepsilon(+/0)-kT\ln2,\\
E_{0-}&=\varepsilon(0/-)+kT\ln4 .
\end{align}
Their average is $\bar\varepsilon+\tfrac12kT(2\ln2-\ln2)=\bar\varepsilon+\tfrac12kT\ln2$. Spin moves the two crossings by equal amounts in opposite directions, while the site ratio moves the second one alone.

Spin does affect the neutral population. At $E_F=E^*$, equation \eqref{first} contains
\begin{equation}
E^*-\varepsilon(+/0)=\frac U2+\frac{kT}{2}\ln\frac{2z_+}{z_-},
\end{equation}
because $\bar\varepsilon-\varepsilon(+/0)=U/2$. If the neutral atom has the vibrations of H$^+$, so that $z_0=z_+$, then
\begin{equation}
\frac{w_0}{w_+}\bigg|_{E^*}=2\sqrt{\frac{2z_+}{z_-}}\;e^{U/2kT}.
\label{neutral}
\end{equation}
When $U$ is negative and $|U|$ is much larger than $2kT$, the neutral atom is rare. This is also its largest share at the given temperature: the neutral fraction is $1/(1+w_+/w_0+w_-/w_0)$, the two ratios vary as $e^{-E_F/kT}$ and $e^{+E_F/kT}$, and their sum is smallest where they are equal, which is at $E^*$. If $U$ is large and positive, \eqref{main} still locates equal abundance of the ions, but nearly all the hydrogen is then neutral.

\section{What each derivation assumes}

Both derivations need equilibrium between charge states, a common Fermi energy and a common temperature. Both take the levels $E_q$ as independent of the hydrogen concentration.

The first treats many hydrogens and allows them to compete for sites. It uses Stirling's formula and so needs large populations. In return it gives the finite-filling correction \eqref{blocking}. The multiplier $\mu$ fixes the total amount of isolated hydrogen. If hydrogen also exchanges with molecules or an outside gas, $\mu$ takes another value, but it still cancels from the ratio.

The second needs neither large numbers nor a hydrogen chemical potential. It assumes from the start that one hydrogen is unaffected by the others, so it cannot give the blocking correction. Its probabilities become concentrations when many independent hydrogens are present. It also shows what the neutral state does: it is an intermediate in the electron count, and its properties drop out of the final ratio. The two results agree where their assumptions overlap, at high dilution.

\section{Vibrations and the size of the shifts}

For a harmonic mode of quantum $\hbar\omega$, the geometric series gives
\begin{equation}
z=\sum_{v=0}^{\infty}e^{-v\hbar\omega/kT}=\frac{1}{1-e^{-\hbar\omega/kT}} .
\end{equation}
A mode much stiffer than $kT$ contributes a factor close to one. A soft mode contributes more, and thereby favours the ion that has it.

The example takes assumed round quanta: for H$^+$ a stretch of 250 meV and a twofold bend of 30 meV, for H$^-$ three modes of 100 meV. The bend is given a quartic term. With $r$ the displacement in oscillator units and $p$ its momentum,
\begin{equation}
\frac{H_{\rm bend}}{\hbar\omega_b}=\frac{p^2+r^2}{2}+\lambda r^4,
\qquad \lambda=0.05 .
\end{equation}
First-order perturbation theory shows the effect. The harmonic ground state has a probability density proportional to $e^{-r^2}$, and the first excited pair, averaged over angle, to $r^2e^{-r^2}$. With $u=r^2$, so that $r\,dr=du/2$, the averages of $r^4$ are
\begin{equation}
\int_0^\infty u^2e^{-u}du=2,\qquad \int_0^\infty u^3e^{-u}du=6 .
\end{equation}
The excitation energy thus rises by $(6-2)\lambda\hbar\omega_b=6$ meV, to 36 meV. Diagonalization gives 34.6 meV. Wider spacing means less thermal excitation, so the quartic term lowers $z_+$.

At 300 K, $kT=25.85$ meV, $z_+=1.784$ and $z_-=1.065$. The two shifts are
\begin{align}
\tfrac12kT\ln2&=12.93\times0.693=8.96\ \text{meV},\\
\tfrac12kT\ln\frac{z_+}{z_-}&=12.93\times0.516=6.7\ \text{meV}.
\end{align}
With a harmonic bend the second would be 8.9 meV. In this model the vibrational shift is therefore comparable with the site shift.

Take rough levels $\varepsilon(+/0)=-0.20$ eV and $\varepsilon(0/-)=-0.60$ eV, so that $\bar\varepsilon=-0.400$ eV and $U=-0.40$ eV. Then
\begin{equation}
E^*=-0.400+0.0090+0.0067=-0.384\ \text{eV},
\end{equation}
or 0.736 eV above the valence-band edge for a gap of 1.12 eV. The third decimal shows the shift within the model and is not a prediction for silicon. A sum over the explicit microstates of one hydrogen reproduces \eqref{main} within $10^{-6}$ eV at 300 and 450 K for these parameters.

If $E_F$ stands at the mean level, the abundance ratio H$^+$/H$^-$ is 2 from the sites alone and $2\times1.784/1.065=3.35$ with vibrations. At $E^*$ the ratio H$^0$/H$^+$ is $1.6\times10^{-3}$ from \eqref{neutral}. With frozen vibrations the one-electron crossings are $E_{+0}=-0.218$ eV and $E_{0-}=-0.564$ eV. The second lies below the first, so there is no range of $E_F$ in which the neutral atom is the most abundant.

As $T\to0$, $z_\pm\to1$ and $E^*\to\bar\varepsilon$, approached linearly with slope $\tfrac12k\ln2$. On heating, the vibrational term overtakes the site term. With the levels held fixed, the site and vibrational shifts are 13.4 and 14.6 meV at 450 K, and 17.9 and 22.4 meV at 600 K.

\section{When the crystal's Fermi energy reaches this value}

$E^*$ belongs to the defect. The Fermi energy of a sample follows from charge neutrality. For electron and hole densities $n$ and $p$, ionized unpaired donors of net density $N_D$, and hydrogen concentrations $c_\pm$,
\begin{equation}
p-n+c_+-c_-+N_D=0 .
\label{charge}
\end{equation}
At $E^*$ the hydrogen terms cancel, whatever the total amount of hydrogen, and the requirement is $N_D=n(E^*)-p(E^*)$. With an effective conduction-band density of $2.74\times10^{19}$ cm$^{-3}$,
\begin{equation}
n(E^*)=2.74\times10^{19}\,e^{-0.3844/0.025852}
=9.6\times10^{12}\ \text{cm}^{-3},
\end{equation}
while $p(E^*)=1.3\times10^7$ cm$^{-3}$ is negligible. The free net donor density must therefore be close to $10^{13}$ cm$^{-3}$.

Plentiful hydrogen brings the crystal near $E^*$ even at other dopings. Put $x=(E_F-E^*)/kT$ and neglect neutral atoms, so that $c_++c_-=c_H$. From \eqref{ratio}, $c_-=c_+e^{2x}$, and hence
\begin{equation}
c_+-c_-=c_H\frac{1-e^{2x}}{1+e^{2x}}=-c_H\tanh x .
\end{equation}
Insertion in \eqref{charge} gives
\begin{equation}
E_F-E^*=kT\,\mathrm{artanh}\frac{N_D-(n-p)}{c_H}.
\label{pin}
\end{equation}
If $c_H$ is much larger than both the numerator and $n(E^*)+p(E^*)$, $n-p$ may be evaluated at $E^*$ and $E_F$ stays within a fraction of $kT$ of $E^*$. As the numerator approaches $c_H$, nearly all the hydrogen has one charge and this control is lost.

For $N_D=10^{15}$ cm$^{-3}$ of phosphorus, the Fermi energy without hydrogen is $-0.264$ eV. Adding $c_H=10^{16}$ cm$^{-3}$ of isolated hydrogen moves it to $-0.382$ eV. The argument in \eqref{pin} is 0.099, so $E_F-E^*=2.57$ meV. The full neutrality condition, with neutral atoms and Fermi--Dirac carriers, also gives 2.57 meV.

H$^-$ can also bind to a positive donor. Let four sites next to each donor lower its energy by $E_b$, with unchanged vibrations. Comparing their weight with that of the $N_{\rm Si}$ tetrahedral sites per unit volume gives
\begin{equation}
\frac{\text{paired donors}}{\text{free donors}}
=\frac{4c_-}{N_{\rm Si}}\,e^{E_b/kT}.
\end{equation}
For a rough, assumed $E_b=0.5$ eV, about 99\% of the donors in the example are paired. Each pair is neutral and removes one free donor. Ample hydrogen remains, and $E_F-E^*$ falls to 0.004 meV. So small a value is partly an accident of the chosen $E_b$: the free donors that are left, about $1.1\times10^{13}$ cm$^{-3}$, nearly equal $n(E^*)$. With every donor paired, \eqref{pin} would give about $-0.03$ meV.

\section{The model beside real silicon}

A free donor density near $10^{13}$ cm$^{-3}$ is in the range of lightly doped n-type float-zone wafers, with resistivities of a few hundred $\Omega\,$cm. An isolated-hydrogen density of $10^{16}$ cm$^{-3}$ at room temperature is a deliberately high figure, since much of the hydrogen in real silicon is bound in molecules and complexes. Mobile H$^+$ is also attracted to H$^-$, and at this density the two may form molecules as fast as the charge states reach equilibrium. The example therefore illustrates the balance and does not describe a real sample. Neutral molecules leave \eqref{main} unchanged but reduce $c_H$ in \eqref{pin}. The ratio $N_B/N_T=2$ assumes that H$^-$ has one position per tetrahedral cage. If it were localized in distinct off-centre antibonding positions, four per silicon atom, the ratio would be $2/4$ and the site shift would change sign, to $-8.96$ meV at 300 K. Errors in the levels pass directly into $E^*$: if both are wrong by 0.1 eV in the same direction, $E^*$ moves by 100 meV, about eleven times the site shift. Hydrogen also changes the vibrations of the surrounding silicon. These modes belong in $z_\pm$: each unit they add to $\ln(z_+/z_-)$ raises $E^*$ by $kT/2=12.9$ meV at 300 K. Since $\ln z=S/k-\langle E\rangle/kT$, with $\langle E\rangle$ the thermal energy above the ground state, an entropy difference of one $k$ gives less. For a small change of one mode the factor is $(1-e^{-x})/x$ with $x=\hbar\omega/kT$, which leaves about 10 meV for a 15 meV mode and 5 meV for a 60 meV mode. If the levels come from static energies, half the zero-point difference must be added, here $-3.8$ meV. Between 300 and 600 K the gap shrinks by roughly 90 meV, so levels fixed to one band edge cannot be carried to annealing temperatures without correction. Site blocking, below $10^{-6}$ meV in the example, is irrelevant.

Equilibrium also takes time, because the ion must change site as well as charge. An assumed barrier of 0.8 eV and attempt rate of $10^{13}$ s$^{-1}$ give about 3 s at 300 K. In a faster measurement, or after rapid cooling, the populations reflect an earlier condition and \eqref{main} does not describe them. Pairing with donors also requires migration to them and can take much longer than the change of charge. The numerical output lists the remaining inputs and estimates.

\section*{Table of computed values}
\begin{verbatim}
BC sites per cubic cell: 16
T sites per cubic cell: 8
Temperature: 300 K
kT: 25.852 meV
Donor level from conduction edge (rough): -0.200 eV
Acceptor level from conduction edge (rough): -0.600 eV
Mean level: -0.4000 eV
U: -0.400 eV
H+ stretch quantum (assumed): 250 meV
H+ bend harmonic quantum (assumed): 30 meV
H- triplet quantum (assumed): 100 meV
Quartic coefficient / bend quantum (assumed): 0.05
Anharmonic bend first excitation: 34.64 meV
z_plus: 1.7839
z_minus: 1.0654
Site shift: 8.96 meV
Vibrational shift, harmonic: 8.90 meV
Vibrational shift, anharmonic: 6.66 meV
Crossing with site term only: -0.3910 eV
Crossing E* with vibrations: -0.3844 eV
E* above valence edge: 0.7356 eV
H+/H- at mean level, sites only: 2.000
H+/H- at mean level, with vibrations: 3.349
H+ = H0 crossing, vibrations frozen: -0.2179 eV
H0 = H- crossing, vibrations frozen: -0.5642 eV
H0/H+ at E*: 1.598e-03
Site, vibrational shift at 450 K: 13.44, 14.56 meV
Site, vibrational shift at 600 K: 17.92, 22.42 meV
Silicon atom density: 4.997e+22 cm^-3
Electron density-of-states mass: 1.061 electron masses
Conduction-band effective density: 2.744e+19 cm^-3
Electron density at E*: 9.574e+12 cm^-3
Hole density at E*: 1.270e+07 cm^-3
Free net donor density for crossing: 9.574e+12 cm^-3
Same from full neutrality: 9.574e+12 cm^-3
Example phosphorus density: 1.0e+15 cm^-3
Example hydrogen density: 1.0e+16 cm^-3
Fermi energy without hydrogen: -0.2642 eV
Fermi energy with hydrogen, no pairs: -0.3818 eV
E_F - E*, no pairs: 2.568 meV
E_F - E*, artanh formula: 2.569 meV
Pair binding (rough, assumed): 0.5 eV
Fraction of donors paired: 0.9891
E_F - E*, with pairs: 0.0039 meV
E* change if both levels move 0.1 eV: 100 meV
E* change per unit of ln(z_plus/z_minus): 12.93 meV
Zero-point term if static levels are used: -3.76 meV
Site-blocking change of E* in example: 6.5e-07 meV
Neutral/ionized phosphorus at E* (0.045 eV depth, rough): 4.0e-06
Gap change 300 to 600 K (rough -0.3 meV/K): -90 meV
Charge-conversion time (assumed 0.8 eV, 1e13/s): 2.8 s
\end{verbatim}
